# Adjoint sensitivity of a collinear four-probe measurement and its negative regions: test program

```python
"""
Result under test: to first order in delta Rs, a four-probe resistance
changes by
    delta R = integral of S * delta Rs dA,   S = J . Jadj / I^2,
J    = sheet current density for current through the outer probes,
Jadj = sheet current density for the same current through the inner probes.
For collinear probes at x = -a, -b, b, a on an infinite uniform sheet,
S < 0 exactly inside the ovals |z^2 - c^2| < d^2, with z = x + i y,
c^2 = (a^2 + b^2)/2 and d^2 = (a^2 - b^2)/2.
Lengths are in units of the pitch s unless a name ends in _nm or _m.
Rs = sheet resistance, eta = its relative change in a disc,
kappa = eta/(2 + eta) = image strength of that disc.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import ellipe, ellipk

a, b = 1.5, 0.5
c2, d2 = (a*a + b*b)/2, (a*a - b*b)/2
c = np.sqrt(c2)


def sensitivity(z):
    """J . Jadj / I^2 from the sum of point-source currents."""
    outer = (1/(z + a) - 1/(z - a))/(2*np.pi)
    inner = (1/(z + b) - 1/(z - b))/(2*np.pi)
    return np.real(outer*np.conj(inner))


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo)*(x + 1)/2, w*(hi - lo)/2


# ---- general theorem on an irregular resistor network with edges ----
n = 31
node = np.arange(n*n).reshape(n, n)
start = np.concatenate([node[:, :-1].ravel(), node[:-1, :].ravel()])
end = np.concatenate([node[:, 1:].ravel(), node[1:, :].ravel()])
m = len(start)
incidence = coo_matrix(
    (np.concatenate([np.ones(m), -np.ones(m)]),
     (np.concatenate([np.arange(m)]*2), np.concatenate([start, end]))),
    shape=(m, n*n)).tocsr()
rng = np.random.default_rng(4)
r_edge = rng.uniform(0.5, 1.5, m)
probes = [node[15, k] for k in (6, 12, 18, 24)]


def solve_network(resistances, source, sink):
    """Node potentials and edge currents for unit current."""
    lap = (incidence.T @ diags(1/resistances) @ incidence).tocsc()
    rhs = np.zeros(n*n)
    rhs[source] += 1
    rhs[sink] -= 1
    phi = np.zeros(n*n)
    phi[1:] = splu(lap[1:, 1:].tocsc()).solve(rhs[1:])
    return phi, (incidence @ phi)/resistances


p1, p2, p3, p4 = probes
phi0, i0 = solve_network(r_edge, p1, p4)
phi_adj, i_adj = solve_network(r_edge, p2, p3)
R_net = phi0[p2] - phi0[p3]
assert abs(R_net - (phi_adj[p1] - phi_adj[p4])) < 1e-10   # reciprocity
row_mid = (start//n + end//n)/2
col_mid = (start % n + end % n)/2
patch = (abs(row_mid - 17) < 3) & (abs(col_mid - 10) < 4)


def network_change(eps):
    """Re-solved change, exact identity, first-order formula."""
    dr = eps*r_edge*patch
    phi, i_new = solve_network(r_edge + dr, p1, p4)
    return (phi[p2] - phi[p3] - R_net,
            np.sum(dr*i_new*i_adj), np.sum(dr*i0*i_adj))


direct, identity, _ = network_change(0.8)
assert abs(direct - identity) < 1e-10 and abs(direct) > 1e-5
coarse, fine = network_change(0.004), network_change(0.002)
remainder_ratio = (coarse[0] - coarse[2])/(fine[0] - fine[2])
assert 3.9 < remainder_ratio < 4.1          # error is second order

# ---- sign of S and shape of the ovals ----
gx, gy = np.meshgrid(np.linspace(-2.51, 2.52, 400),
                     np.linspace(-1.51, 1.52, 300))
zg = gx + 1j*gy
assert np.array_equal(sensitivity(zg) < 0, abs(zg**2 - c2) < d2)


def edge_height(x):
    """Height at which S changes sign, found from S itself."""
    return brentq(lambda y: sensitivity(x + 1j*y), 1e-12, 1.0, xtol=1e-14)


best = minimize_scalar(lambda x: -edge_height(x), bounds=(0.7, 1.3),
                       method="bounded", options={"xatol": 1e-9})
half_height = d2/(2*c)
x_top = np.sqrt(c2 - d2**2/(4*c2))
assert abs(-best.fun - half_height) < 1e-8
assert abs(best.x - x_top) < 1e-4           # flat maximum
k = d2/c2
area = c2*(ellipe(k*k) - (1 - k*k)*ellipk(k*k))


def lobe_integrals(n_nodes):
    """Area of one oval and integral of S over it."""
    theta, weight = gauss(n_nodes, -np.pi/2, np.pi/2)
    total_area = total_s = 0.0
    for th, wt in zip(theta, weight):
        x = (a + b)/2 + (a - b)/2*np.sin(th)
        wx = wt*(a - b)/2*np.cos(th)
        top = edge_height(x)
        near = min(x - b, a - x)
        t, w = gauss(60, 0, np.arcsinh(top/near))
        y = near*np.sinh(t)
        total_area += 2*wx*top
        total_s += 2*wx*np.sum(w*near*np.cosh(t)*sensitivity(x + 1j*y))
    return total_area, total_s


area_num, lobe = lobe_integrals(60)
lobe_shift = abs(lobe - lobe_integrals(30)[1])
assert abs(area_num - area) < 1e-6
assert lobe_shift < 1e-5
h = 1e-3
mx, my = np.meshgrid(b + h*(np.arange(1000) + 0.5), h*(np.arange(500) + 0.5))
crude = 2*h*h*np.sum(np.minimum(sensitivity(mx + 1j*my), 0))
assert abs(crude/lobe - 1) < 5e-3            # 1/r cells limit the crude sum
weakest = -a*b/(np.pi**2*d2**2)
axis_max = minimize_scalar(lambda x: -sensitivity(x + 0j),
                           bounds=(0.6, 1.4), method="bounded")
assert abs(-axis_max.fun - weakest) < 1e-8
assert abs(axis_max.x - c) < 1e-4

# ---- sum rule and its division among rings ----
angles = 2*np.pi*(np.arange(16000) + 0.5)/16000
circle = np.exp(1j*angles)


def ring(r):
    return 2*np.pi*r*np.mean(sensitivity(r*circle))


r, w = gauss(24, 0, b)
part_in = sum(wi*ring(ri) for ri, wi in zip(r, w))
r, w = gauss(24, b, a)
part_mid = sum(wi*ring(ri) for ri, wi in zip(r, w))
t, w = gauss(24, 0, 1)
part_out = sum(wi*ring(a/ti)*a/ti**2 for ti, wi in zip(t, w))


def resistance_ratio(x1, x2, x3, x4):
    """R/Rs from point-source potentials on an infinite sheet."""
    return np.log(abs((x3 - x1)*(x2 - x4)/((x2 - x1)*(x3 - x4))))/(2*np.pi)


R_ratio = resistance_ratio(-a, -b, b, a)
assert abs(R_ratio - np.log(2)/np.pi) < 1e-12
assert abs(part_in + part_mid + part_out - R_ratio) < 1e-8
assert abs(part_mid) < 1e-8
assert abs(part_in - R_ratio/2) < 1e-8 and abs(part_out - R_ratio/2) < 1e-8


# ---- finite disc: image solution against the sensitivity integral ----
def image_point(zk, centre, radius):
    return centre + radius**2/np.conj(zk - centre)


def image_change(centre, radius, eta):
    """Change of R/Rs from the image currents of the outer probes."""
    kappa = eta/(2 + eta)

    def phi(z):
        return -kappa/(2*np.pi)*(
            np.log(abs(z - image_point(-a, centre, radius)))
            - np.log(abs(z - image_point(a, centre, radius))))
    return phi(-b) - phi(b)


def disc_integral(centre, radius):
    rr, ww = gauss(30, 0, radius)
    ring_pts = np.exp(2j*np.pi*np.arange(400)/400)
    return sum(wi*2*np.pi*ri*np.mean(sensitivity(centre + ri*ring_pts))
               for ri, wi in zip(rr, ww))


def check_interface(centre, radius, eta):
    """Tangential field and normal current must match at the disc edge."""
    kappa = eta/(2 + eta)
    normal = np.exp(2j*np.pi*np.arange(50)/50)
    z = centre + radius*normal
    bare = 1/(z + a) - 1/(z - a)
    outside = bare + kappa*(1/(z - image_point(-a, centre, radius))
                            - 1/(z - image_point(a, centre, radius)))
    inside = (1 + kappa)*bare
    assert np.max(abs(np.real((outside - inside)*1j*normal))) < 1e-11
    assert np.max(abs(np.real((outside - inside/(1 + eta))*normal))) < 1e-11


for centre, radius, eta in [(1.0, 0.2, 0.5), (0.0, 0.2, 0.5),
                            (0.9 + 0.5j, 0.3, 4.0), (0.3 - 0.7j, 0.4, -0.6)]:
    check_interface(centre, radius, eta)
    exact = image_change(centre, radius, eta)
    formula = 2*eta/(2 + eta)*disc_integral(centre, radius)
    assert abs(exact - formula) < 1e-10
for x in (0.7, 1.0, 1.3):
    y_flip = brentq(lambda y: image_change(x + 1j*y, 0.002, 0.5), 0.05, 0.9)
    y_oval = np.sqrt(np.sqrt(d2**2 + 4*c2*x*x) - x*x - c2)
    assert abs(y_flip - y_oval) < 1e-4       # disc has finite size

# ---- worked example: rough values for a thin iridium film ----
pitch_nm, thick_nm, spot_nm, eta = 10000.0, 10.0, 2000.0, 0.5
rho_uohm_cm = 12.0
Rs = rho_uohm_cm*1e-8/(thick_nm*1e-9)
R0 = Rs*R_ratio
spot = spot_nm/pitch_nm
disc_pts = 1.0 + spot*np.linspace(0.01, 1, 50)[:, None]*circle[::100]
assert np.all(sensitivity(disc_pts) < 0)     # whole spot is in the oval
atomic_ohm = constants.hbar/constants.e**2
results = []
for centre in (1.0, 0.0):
    integral = disc_integral(centre, spot)
    results.append((sensitivity(centre + 0j), integral, Rs*eta*integral,
                    Rs*image_change(centre, spot, eta)))
assert results[0][3] < 0 < results[1][3]

# ---- sizes of neglected effects for the same numbers ----
shift_nm, contact_nm, edge_nm, mfp_nm = 50.0, 200.0, 1.0e6, 7.0
current, tcr, drift_K, contact_ohm = 1e-4, 3e-3, 1.0, 20.0
oxide_nm, k_oxide, k_silicon = 100.0, 1.4, 150.0
misplaced = resistance_ratio(-a, -b, b + shift_nm/pitch_nm, a)/R_ratio - 1
L = edge_nm/pitch_nm
edge_effect = np.log((4 + 4*L*L)/(1 + 4*L*L))/(2*np.pi)/R_ratio
contact_m = contact_nm*1e-9
film_ohm = Rs/np.pi*np.log(3*pitch_nm/contact_nm)
power = current**2*(film_ohm/2 + contact_ohm)
heat_K = power*(oxide_nm*1e-9/(np.pi*contact_m**2*k_oxide)
                + 1/(4*k_silicon*contact_m))
abs_weight = 1 + 2*abs(2*lobe)/R_ratio
heat_effect = tcr*heat_K*abs_weight

print("MAP (lengths in pitch s, S in 1/s^2)")
print(f"oval parameters c^2, d^2 = {c2:.4f}, {d2:.4f} s^2")
print(f"oval focus c = {c:.4f} s")
print(f"oval half-height = {half_height:.4f} s at |x| = {x_top:.4f} s")
print(f"area of one oval = {area:.4f} s^2")
print(f"S at array centre = {sensitivity(0j):.4f} /s^2")
print(f"weakest negative S on axis = {weakest:.4f} /s^2")
print(f"integral of S, whole sheet = {R_ratio:.5f}")
print(f"  part r < s/2 = {part_in:.5f}")
print(f"  part s/2 < r < 3s/2 = {abs(part_mid):.5f} (magnitude)")
print(f"  part r > 3s/2 = {part_out:.5f}")
print(f"integral of S, both ovals = {2*lobe:.5f}")
print(f"  quadrature shift per oval = {lobe_shift:.1e}")
print(f"both ovals / whole sheet = {2*lobe/R_ratio:.4f}")
print(f"network remainder ratio on halving = {remainder_ratio:.3f}")
print("EXAMPLE (rough iridium film values)")
print(f"pitch = {pitch_nm:.0f} nm, thickness = {thick_nm:.0f} nm")
print(f"effective resistivity = {rho_uohm_cm:.1f} microohm cm")
print(f"sheet resistance = {Rs:.2f} ohm per square")
print(f"unperturbed R = {R0:.4f} ohm")
print(f"oval half-height = {half_height*pitch_nm:.0f} nm"
      f" = {half_height*pitch_nm*10:.0f} angstrom")
print(f"spot radius = {spot_nm:.0f} nm, eta = {eta:.2f}")
print(f"finite-contrast factor 2/(2+eta) = {2/(2 + eta):.3f}")
for name, res in zip(("x = s", "x = 0"), results):
    print(f"spot at {name}: S = {res[0]:.4f} /s^2")
    print(f"  integral of S over spot = {res[1]:.6f}")
    print(f"  first-order change = {res[2]:.5f} ohm")
    print(f"  exact change = {res[3]:.5f} ohm"
          f" = {res[3]/atomic_ohm:.3e} atomic units")
    print(f"  exact relative change = {100*res[3]/R0:.3f} %")
print("NEGLECTED EFFECTS (relative to R unless named)")
print(f"inner probe moved {shift_nm:.0f} nm outward: {100*misplaced:.3f} %")
print(f"drift {drift_K:.0f} K at {tcr:.3f} /K: {100*tcr*drift_K:.3f} %")
print(f"current = {current*1e3:.2f} mA, contact = {contact_ohm:.0f} ohm")
print(f"oxide thickness = {oxide_nm:.0f} nm")
print(f"conductivity oxide, Si = {k_oxide:.1f}, {k_silicon:.0f} W/(m K)")
print(f"heat per contact = {power*1e6:.3f} microwatt")
print(f"self-heating, upper estimate = {heat_K:.3f} K")
print(f"self-heating effect, upper estimate = {100*heat_effect:.3f} %")
print(f"parallel edge at {edge_nm:.0f} nm: {100*edge_effect:.4f} %")
print(f"contact radius = {contact_nm:.0f} nm")
print(f"contact size, (radius/s)^2 without prefactor = {(contact_nm/pitch_nm)**2:.1e}")
print(f"mean free path {mfp_nm:.0f} nm / spot radius = {mfp_nm/spot_nm:.4f}")
print(f"thickness / spot radius = {thick_nm/spot_nm:.4f}")
print("success")
```

Printed output:

```
MAP (lengths in pitch s, S in 1/s^2)
oval parameters c^2, d^2 = 1.2500, 1.0000 s^2
oval focus c = 1.1180 s
oval half-height = 0.4472 s at |x| = 1.0247 s
area of one oval = 0.6976 s^2
S at array centre = 0.1351 /s^2
weakest negative S on axis = -0.0760 /s^2
integral of S, whole sheet = 0.22064
  part r < s/2 = 0.11032
  part s/2 < r < 3s/2 = 0.00000 (magnitude)
  part r > 3s/2 = 0.11032
integral of S, both ovals = -0.08968
  quadrature shift per oval = 1.4e-16
both ovals / whole sheet = -0.4065
network remainder ratio on halving = 3.998
EXAMPLE (rough iridium film values)
pitch = 10000 nm, thickness = 10 nm
effective resistivity = 12.0 microohm cm
sheet resistance = 12.00 ohm per square
unperturbed R = 2.6476 ohm
oval half-height = 4472 nm = 44721 angstrom
spot radius = 2000 nm, eta = 0.50
finite-contrast factor 2/(2+eta) = 0.800
spot at x = s: S = -0.0811 /s^2
  integral of S over spot = -0.009411
  first-order change = -0.05646 ohm
  exact change = -0.04517 ohm = -1.100e-05 atomic units
  exact relative change = -1.706 %
spot at x = 0: S = 0.1351 /s^2
  integral of S over spot = 0.016993
  first-order change = 0.10196 ohm
  exact change = 0.08156 ohm = 1.985e-05 atomic units
  exact relative change = 3.081 %
NEGLECTED EFFECTS (relative to R unless named)
inner probe moved 50 nm outward: 0.542 %
drift 1 K at 0.003 /K: 0.300 %
current = 0.10 mA, contact = 20 ohm
oxide thickness = 100 nm
conductivity oxide, Si = 1.4, 150 W/(m K)
heat per contact = 0.296 microwatt
self-heating, upper estimate = 0.171 K
self-heating effect, upper estimate = 0.093 %
parallel edge at 1000000 nm: 0.0054 %
contact radius = 200 nm
contact size, (radius/s)^2 without prefactor = 4.0e-04
mean free path 7 nm / spot radius = 0.0035
thickness / spot radius = 0.0050
success
```
